# Graphene's universal absorption: dropping the straight cone

The universal sheet conductivity $\sigma_0=e^2/4\hbar$ follows from a straight Dirac cone. Here the cone is replaced by the nearest-neighbour honeycomb band, and the first change in $\mathrm{Re}\,\sigma$ is derived.

## 1. Premises and conventions

- SI units, $e>0$, $\sigma$ is a sheet conductivity, $\alpha=e^2/(4\pi\varepsilon_0\hbar c)$.
- Independent electrons at zero temperature, lower band full, upper band empty.
- Hopping $t$ between nearest neighbours at distance $a$, orthogonal orbitals.
- Light at normal incidence. The hBN half-spaces are modelled as lossless media of index $n$ that leave the graphene bands unchanged.

The vectors from an atom to its neighbours are $\boldsymbol\delta_j=a(\cos\tfrac{2\pi j}{3},\sin\tfrac{2\pi j}{3})$, $j=0,1,2$. Bloch sums carry the phases of the atomic positions, so that

$$H=-t\begin{pmatrix}0&f\\ f^*&0\end{pmatrix},\qquad f(\mathbf k)=\sum_j e^{i\mathbf k\cdot\boldsymbol\delta_j}=|f|e^{i\theta},\qquad \mathbf v=\frac1\hbar\nabla_{\mathbf k}H .$$

The energies are $\pm t|f|$. A change of $|f|$ alters $H$ within each band. A change of $\theta$ couples the bands, which gives

$$|\langle c|v_x|v\rangle|=\frac{t|f|}{\hbar}\,|\partial_{k_x}\theta| .$$

## 2. Golden rule

A field $E_0\cos\omega t$ along $x$ has a vector potential of amplitude $E_0/\omega$. Its absorbing part couples the bands with strength $eE_0|\langle c|v_x|v\rangle|/2\omega$. Equate $\hbar\omega$ times the transition rate per area to $\tfrac12\mathrm{Re}\,\sigma\,E_0^2$, and count two spins:

$$\mathrm{Re}\,\sigma=\frac{2\pi e^2}{\omega}\int_{\rm BZ}\frac{d^2k}{(2\pi)^2}\,|\langle c|v_x|v\rangle|^2\,\delta(2t|f|-\hbar\omega).$$

**Where the assumption enters.** Near a corner $\mathbf K$, set $\mathbf k=\mathbf K+\mathbf q$ and take $t|f|=\hbar v q$ with $v=3ta/2\hbar$. Then:

- the squared matrix element averages to $v^2/2$ over the circle;
- each valley has $\omega/(8\pi\hbar v^2)$ pairs per area, spin and energy $\hbar\omega$;
- two valleys give $\mathrm{Re}\,\sigma=e^2/4\hbar=\sigma_0$.

Both $v$ and $\omega$ cancel. The straight cone was used twice, in the matrix element and in the pair density.

## 3. The same integral for a bent cone

Let $z=a(q_x+iq_y)$ and $F=\dfrac{2f}{3i}=\rho e^{i\theta}$. The constant factor $i$ shifts $\theta$ by a constant, which has no effect on $\nabla\theta$. The straight cone is $F=z$.

Treat $F$ as a function of $z$ and $\bar z$, and write $A=e^{-i\theta}\partial_zF$, $B=e^{-i\theta}\partial_{\bar z}F$. From $d\theta=\mathrm{Im}(dF/F)$, with the gradient taken in the plane of $z$,

$$\rho^2|\nabla\theta|^2=[\mathrm{Im}(A+B)]^2+[\mathrm{Re}(A-B)]^2=|A-\bar B|^2\equiv M .$$

The area element is $d^2z=\rho\,d\rho\,d\theta/J$ with $J=|A|^2-|B|^2$.

Threefold symmetry about $\mathbf K$ makes the response isotropic, so $|\partial_{k_x}\theta|^2$ may be replaced by half of $|\nabla_{\mathbf k}\theta|^2$. Time reversal makes the two valleys contribute equally. The delta function sets $3t\rho=\hbar\omega$, and the prefactors combine to

$$\frac{\mathrm{Re}\,\sigma}{\sigma_0}=\int_0^{2\pi}\frac{d\theta}{2\pi}\,\frac MJ,\qquad \frac MJ=1+\frac{2|B|^2-2\,\mathrm{Re}(AB)}{J},\qquad \rho=\frac{\hbar\omega}{3t}.$$

Consequence: if $\partial_{\bar z}F=0$, then $B=0$ and $M=J$. Bending described by powers of $z$ alone would leave $\sigma_0$ unchanged. A correction needs a dependence on $\bar z$.

## 4. First correction

Choose $\mathbf K=(0,\,4\pi/(3\sqrt3\,a))$, for which $e^{i\mathbf K\cdot\boldsymbol\delta_j}=e^{2\pi ij/3}$. Expand the three exponentials in $\mathbf q$ and sum over $j$:

$$F=z+\frac i4\,\bar z^2-\frac18|z|^2z+O(|z|^4).$$

The derivatives are

$$\partial_zF=1-\tfrac14|z|^2+O(|z|^3),\qquad \partial_{\bar z}F=\tfrac i2\bar z-\tfrac18z^2+O(|z|^3).$$

The integral runs at fixed $\rho$, so $z$ must be expressed through $F$. To second order $\bar z=\bar F+\tfrac i4F^2$, hence

$$\partial_{\bar z}F=\tfrac i2\bar F-\tfrac14F^2+O(\rho^3).$$

The pieces are

$$2|B|^2=\tfrac12\rho^2+O(\rho^3),\qquad -2\,\mathrm{Re}(AB)=-\rho\sin3\theta+\tfrac12\rho^2+O(\rho^3),\qquad J=1-\tfrac34\rho^2+O(\rho^3).$$

Together they give

$$\frac MJ=1-\rho\sin3\theta+\rho^2+O(\rho^3).$$

The first-order term is the trigonal warping. It moves absorption between directions on the contour and averages to zero. What remains is

$$\boxed{\;\frac{\mathrm{Re}\,\sigma}{\sigma_0}=1+\delta+\dots,\qquad \delta=\rho^2=\frac19\left(\frac{\hbar\omega}{t}\right)^2\;}$$

**Origin of the term.** The pair density contributes $1/J=1+\tfrac34\rho^2$. The matrix element contributes $M=1-\rho\sin3\theta+\tfrac14\rho^2$. Correcting the density of states alone would therefore give three quarters of $\delta$.

## 5. The whole contour, without expansion

The remainder can be found from the full band. Let $\epsilon=\hbar\omega/2t<1$, $X=\tfrac32k_xa$ and $Y=\tfrac{\sqrt3}2k_ya$. Then

$$|f|^2=1+4\cos^2Y+4\cos X\cos Y,$$

$$|f|^2\,\partial_{k_x}\theta=a\,(1-2\cos^2Y+\cos X\cos Y).$$

On the contour $|f|=\epsilon$ around $\mathbf K$ put $2\cos Y=-(1+p)$ with $p=\epsilon\sin s$. Eliminating $X$ gives

$$|f|^2\,\partial_{k_x}\theta=-\frac a4\,(6p+3p^2-\epsilon^2).$$

The delta function removes the integral over $X$, and the two signs of $X$ contribute equally. With $dp=\epsilon\cos s\,ds$ the endpoint singularities cancel:

$$\frac{\mathrm{Re}\,\sigma}{\sigma_0}=\frac{1}{3\sqrt3\,\pi\,\epsilon^2}\int_{-\pi/2}^{\pi/2}\frac{(6p+3p^2-\epsilon^2)^2\,ds}{\sqrt{[(2+p)^2-\epsilon^2](1-p)(3+p)}} .$$

Reversing the signs of $\epsilon$ and $s$ together leaves $p$ unchanged, so the result is even in $\epsilon$. The terms after $\delta$ start at fourth order in $\hbar\omega/t$.

## 6. Size between hBN half-spaces

The vacuum wavelength is 1550 nm, so $\hbar\omega$ = 0.800 eV. The model takes an assumed hopping $t$ = 2.8 eV and an assumed index $n$ = 2.1 for both half-spaces.

| Quantity | Value |
|---|---|
| $\rho=\hbar\omega/3t$, amplitude of the angular modulation | 0.0952 |
| $\delta=\rho^2$, first correction to $\mathrm{Re}\,\sigma$ | 0.907 % |
| $\mathrm{Re}\,\sigma/\sigma_0-1$ from the full contour | 0.918 % |

The last two entries differ by less than a tenth of $\delta$. In this model the quadratic term thus carries most of the change.

**From conductivity to light.** Let $r$ and $\tau$ be the reflected and transmitted field amplitudes. Continuity of the tangential electric field gives $1+r=\tau$. The sheet current gives $n\varepsilon_0c(1-r-\tau)=\sigma\tau$. Therefore

$$\tau=\left(1+\frac{\sigma}{2n\varepsilon_0c}\right)^{-1},\qquad \mathcal A=\frac{\mathrm{Re}\,\sigma}{n\varepsilon_0c}\,|\tau|^2 ,$$

where $\mathcal A$ is the absorbed fraction. Since $\sigma_0/\varepsilon_0c=\pi\alpha$, the abbreviation $y=\pi\alpha/n$ gives

$$\mathcal A=y(1+\delta)\,[1-y(1+\delta)]+O(\alpha^3).$$

The imaginary part of $\sigma$, which the bent band may also produce, first enters $\mathcal A$ at order $\alpha^3$.

- Leading order, straight cone: $y$ = 1.09 %. For $n=1$ it would be $\pi\alpha$ = 2.29 %.
- Through order $\alpha^2$, straight cone: $\mathcal A$ = 1.080 %.
- Through order $\alpha^2$, with $\delta$: $\mathcal A$ = 1.089 %.
- Change of the transmittance $|\tau|^2$ to first order in $\alpha$: $-y\delta$, a drop of 99.0 parts per million of the incident power.

**Two corrections of opposite sign.** The shorthand $\mathcal A\approx\pi\alpha/n$ leaves out the factor $|\tau|^2$, which lowers the absorbed fraction by the relative amount $y$ to first order. Here $y$ is larger than $\delta$. Resolving the bent cone in $\mathcal A$ therefore requires keeping $|\tau|^2$ as well.

**Scaling.** The surroundings set $y$ but do not enter $\delta$. At fixed $t$ the correction varies as $\delta\propto\lambda^{-2}$, so halving the vacuum wavelength $\lambda$ makes the quadratic term four times larger. At fixed wavelength $\delta\propto t^{-2}$, so a small relative error in the assumed $t$ appears doubled, with opposite sign, in $\delta$.